# Binding of a monolayer electron to a distant donor ion: test program

```python
"""
Binding of an electron in a plane to a remote ion of charge +1.
Result under test, with a = kappa/m (atomic units) and e = sqrt(a/D):
    kappa*D*E_b = 1 - e + (3/4) e^2 - (39/64) e^3 + O(e^4)
The first two terms are the Coulomb energy minus the zero-point energy of a
two-dimensional oscillator.
  D      distance of the ion from the plane (scaled distance if uniaxial)
  kappa  dielectric constant, m  electron mass, E_b  binding energy
  l      oscillator length, l^4 = a D^3
The reference energies come from diagonalizing the full radial problem.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import eval_jacobi, expit, j0

# Orthonormal polynomials in t = (rho/radius)^2 that vanish at the disc edge.
N_BASIS = 70
nodes, weights = np.polynomial.legendre.leggauss(220)
t = (1 - nodes) / 2
w = weights / 2
n = np.arange(N_BASIS)[:, None]
poly = eval_jacobi(n, 0.0, 2.0, nodes[None, :])
slope = np.zeros_like(poly)
slope[1:] = -(n[1:] + 3) * eval_jacobi(n[1:] - 1, 1.0, 3.0, nodes[None, :])
norm = np.sqrt(2 * n + 3)
phi = norm * (1 - t) * poly
dphi = norm * ((1 - t) * slope - poly)
assert np.allclose((phi * w) @ phi.T, np.eye(N_BASIS), atol=1e-9)
KINETIC = (dphi * (w * t)) @ dphi.T


def radial_levels(potential, radius, hbar2_over_m=1.0):
    """Levels of zero angular momentum and <rho^2> of the lowest one."""
    v = potential(radius * np.sqrt(t))
    h = 2 * hbar2_over_m / radius**2 * KINETIC + (phi * (w * v)) @ phi.T
    energies, vectors = np.linalg.eigh((h + h.T) / 2)
    density = (vectors[:, 0] @ phi) ** 2
    return energies, radius**2 * np.sum(w * t * density)


# Oscillator levels, including the two-dimensional zero-point energy.
osc, osc_r2 = radial_levels(lambda r: r**2 / 2, 12.0)
assert np.allclose(osc[:3], [1, 3, 5], atol=1e-8)
assert abs(osc_r2 - 1) < 1e-8

# Matrix elements between oscillator states, s = rho^2/l^2.
s, ws = np.polynomial.laguerre.laggauss(12)
lag1, lag2 = 1 - s, 1 - 2 * s + s**2 / 2
elements = [np.sum(ws * f) for f in (s**2, s**3, lag1 * s**2, lag2 * s**2)]
assert np.allclose(elements, [2, 6, -4, 2], atol=1e-9)


def scaled_binding(distance):
    """D*E_b and <rho^2>/l^2 in units with kappa = m = 1."""
    length = distance**0.75
    en, r2 = radial_levels(lambda r: -1 / np.sqrt(r**2 + distance**2),
                           12 * length)
    return -en[0] * distance, r2 / length**2


def series(e, terms):
    return sum(c * e**k for k, c in enumerate([1, -1, 3/4, -39/64][:terms]))


# Coefficients extracted from the full problem; linear error in e removed.
c2, c3, cr = [], [], []
for e in (0.01, 0.005):
    b, r2 = scaled_binding(e**-2)
    c2.append((b - series(e, 2)) / e**2)
    c3.append((b - series(e, 3)) / e**3)
    cr.append((r2 - 1) / e)
coef2, coef3, coef_r = (2 * c[1] - c[0] for c in (c2, c3, cr))
assert abs(coef2 - 3/4) < 1e-3
assert abs(coef3 + 39/64) < 2e-3
assert abs(coef_r - 3/2) < 5e-3
print(f"Extracted coefficient of e^2: {coef2:.4f} (3/4 = {3/4:.4f})")
print(f"Extracted coefficient of e^3: {coef3:.4f} (-39/64 = {-39/64:.4f})")
print(f"Extracted coefficient of e in <rho^2>/l^2: {coef_r:.4f}")

# Bounds: two-term formula < full result < pure Coulomb energy.
print("Dimensionless kappa*D*E_b: D/a, full, two terms, four terms")
for dist in (2, 5, 10, 30, 100, 1000, 10000):
    e = dist**-0.5
    b, _ = scaled_binding(float(dist))
    assert series(e, 2) < b < 1
    if dist >= 10:
        assert b < series(e, 3)
    print(f"  {dist:6d}  {b:.5f}  {series(e, 2):.5f}  {series(e, 4):.5f}")

# Point charge in a uniaxial dielectric: Poisson equation and total flux.
x, y, z = sp.symbols("x y z", real=True)
ein, eout = sp.symbols("ein eout", positive=True)
pot = 1 / (sp.sqrt(ein * eout) * sp.sqrt(x**2 + y**2 + ein / eout * z**2))
disp = [-ein * sp.diff(pot, x), -ein * sp.diff(pot, y),
        -eout * sp.diff(pot, z)]
assert sp.simplify(sum(sp.diff(f, q) for f, q in zip(disp, (x, y, z)))) == 0
radial = sp.lambdify((x, y, z, ein, eout),
                     disp[0] * x + disp[1] * y + disp[2] * z, "numpy")
flux = 2 * np.pi * quad(
    lambda u: radial(np.sqrt(1 - u * u), 0.0, u, 7.0, 3.5), -1, 1)[0]
assert abs(flux / (4 * np.pi) - 1) < 1e-9

# Worked example: energies in meV, lengths in nm. Inputs are rough values.
eps_in, eps_out, mass, d = 7.0, 3.5, 0.5, 10.0
coul = sc.e / (4 * np.pi * sc.epsilon_0) * 1e12
h2m = sc.hbar**2 / (mass * sc.m_e) / sc.e * 1e21
kappa, gamma = np.sqrt(eps_in * eps_out), np.sqrt(eps_in / eps_out)
D, strength = gamma * d, coul / kappa
a = h2m / strength
e = np.sqrt(a / D)
e_coul = strength / D
omega = np.sqrt(strength * h2m / D**3)
l = np.sqrt(h2m / omega)
R = 12 * l


def bare(r):
    return -strength / np.sqrt(r**2 + D**2)


levels, r2 = radial_levels(bare, R, h2m)
eb = -levels[0]
check = -radial_levels(bare, 1.2 * R, h2m)[0][0]
assert abs(eb - check) < 1e-5
assert abs(eb / e_coul - series(e, 4)) < 3 * e**4
assert abs(e_coul - coul / (eps_in * d)) < 1e-9
hartree = sc.physical_constants["Hartree energy in eV"][0] * 1000

print(f"Inputs: eps_in {eps_in}, eps_out {eps_out}, mass {mass} m_e")
print(f"Ion distance d: {d:.1f} nm; scaled distance D: {D:.2f} nm")
print(f"kappa: {kappa:.3f}; effective Bohr radius a: {a:.3f} nm")
print(f"D/a: {D/a:.2f}; expansion parameter e: {e:.4f}")
print(f"Coulomb energy: {e_coul:.2f} meV")
print(f"Zero-point energy: {omega:.2f} meV")
print(f"Binding, two terms: {e_coul-omega:.2f} meV"
      f" = {(e_coul-omega)/hartree:.3e} hartree")
print(f"Binding, three terms: {e_coul*series(e, 3):.2f} meV")
print(f"Binding, four terms: {e_coul*series(e, 4):.2f} meV")
print(f"Binding, full potential: {eb:.2f} meV = {eb/hartree:.3e} hartree")
print(f"Two-term shortfall: {100*(eb-e_coul+omega)/eb:.1f} %")
print(f"Oscillator length l: {l:.2f} nm; full rms radius:"
      f" {np.sqrt(r2):.2f} nm")

# Layer polarizability: factor 1/(1+r_s q) spreads the apparent distance.
r_vac = 4.0
r_s = r_vac / kappa
u, wu = np.polynomial.laguerre.laggauss(40)


def polarized(r):
    r = np.atleast_1d(r)[:, None]
    return -strength * np.sum(wu / np.sqrt(r**2 + (D + r_s * u)**2), axis=1)


direct = -strength * quad(lambda q: np.exp(-q * D) * j0(5 * q)
                          / (1 + r_s * q), 0, 4, epsabs=1e-12)[0]
assert abs(polarized(5.0)[0] / direct - 1) < 1e-7
eb_pol = -radial_levels(polarized, R, h2m)[0][0]
print(f"Layer screening length: {r_vac:.1f} nm in vacuum,"
      f" {r_s:.2f} nm in hBN (displaced hBN not subtracted)")
print(f"Binding with layer polarizability: {eb_pol:.2f} meV"
      f" (shift {eb_pol-eb:.2f} meV)")

# Metal gate on the ion's side: opposite image charge of the ion.
gate = 50.0
D_image = gamma * (2 * gate - d)
eb_gate = -radial_levels(
    lambda r: bare(r) + strength / np.sqrt(r**2 + D_image**2), R, h2m)[0][0]
assert eb_pol < eb and eb_gate < eb
print(f"Binding with gate {gate:.0f} nm from layer: {eb_gate:.2f} meV"
      f" (shift {eb_gate-eb:.2f} meV)")

# Thickness, perpendicular field and tunnelling to the ion.
thick = 0.65
mean_inv = quad(lambda q: 1 / (d + q), -thick / 2, thick / 2)[0] / thick
print(f"Coulomb shift from thickness {thick} nm:"
      f" {e_coul*(d*mean_inv-1):.4f} meV")
print(f"Ion field normal to layer: {e_coul/d*0.01:.4f} MV/cm")
barrier = 2000.0
action = 2 * d * np.sqrt(2 * barrier / h2m)
print(f"Tunnelling factor (nearest power of ten), {barrier/1000:.0f} eV barrier, same mass:"
      f" 10^({-action/np.log(10):.0f})")
print(f"Donor density where orbital areas sum to layer area, 1/(pi l^2):"
      f" {1e14/(np.pi*l**2):.2e} cm^-2")

# Thermal occupation, at most one electron per donor, neutral overall.
n_donor, degeneracy = 1e10, 4
k_b = sc.k / sc.e * 1000


def ground_fraction(temp, excited=False):
    kt = k_b * temp
    weight = 1 + (2 * np.exp(-omega / kt) if excited else 0)

    def bound(mu):
        return expit((mu + eb) / kt + np.log(degeneracy * weight))

    def excess(mu):
        free = degeneracy * kt / (2 * np.pi * h2m) * np.logaddexp(0, mu / kt)
        return free / (n_donor * 1e-14) - (1 - bound(mu))

    return bound(brentq(excess, -1000, 200, xtol=1e-11)) / weight


assert ground_fraction(300, True) < ground_fraction(300)
t_half = brentq(lambda temp: ground_fraction(temp) - 0.5, 5, 300)
print(f"Donor density: {n_donor:.0e} cm^-2; spin-valley degeneracy:"
      f" {degeneracy}")
for temp in (4, 300):
    print(f"At {temp} K: kT {k_b*temp:.2f} meV, ground occupation at most"
          f" {100*ground_fraction(temp):.2f} %")
print(f"Ground occupation, excited bound orbitals left out: one half at {t_half:.0f} K")
print("success")
```

Output:

```
Extracted coefficient of e^2: 0.7500 (3/4 = 0.7500)
Extracted coefficient of e^3: -0.6093 (-39/64 = -0.6094)
Extracted coefficient of e in <rho^2>/l^2: 1.5000
Dimensionless kappa*D*E_b: D/a, full, two terms, four terms
       2  0.53937  0.29289  0.45245
       5  0.66508  0.55279  0.64828
      10  0.74422  0.68377  0.73950
      30  0.83932  0.81743  0.83872
     100  0.90695  0.90000  0.90689
    1000  0.96911  0.96838  0.96911
   10000  0.99007  0.99000  0.99007
Inputs: eps_in 7.0, eps_out 3.5, mass 0.5 m_e
Ion distance d: 10.0 nm; scaled distance D: 14.14 nm
kappa: 4.950; effective Bohr radius a: 0.524 nm
D/a: 27.00; expansion parameter e: 0.1925
Coulomb energy: 20.57 meV
Zero-point energy: 3.96 meV
Binding, two terms: 16.61 meV = 6.105e-04 hartree
Binding, three terms: 17.18 meV
Binding, four terms: 17.09 meV
Binding, full potential: 17.11 meV = 6.287e-04 hartree
Two-term shortfall: 2.9 %
Oscillator length l: 6.20 nm; full rms radius: 7.12 nm
Layer screening length: 4.0 nm in vacuum, 0.81 nm in hBN (displaced hBN not subtracted)
Binding with layer polarizability: 16.29 meV (shift -0.81 meV)
Binding with gate 50 nm from layer: 14.83 meV (shift -2.28 meV)
Coulomb shift from thickness 0.65 nm: 0.0072 meV
Ion field normal to layer: 0.0206 MV/cm
Tunnelling factor (nearest power of ten), 2 eV barrier, same mass: 10^(-44)
Donor density where orbital areas sum to layer area, 1/(pi l^2): 8.27e+11 cm^-2
Donor density: 1e+10 cm^-2; spin-valley degeneracy: 4
At 4 K: kT 0.34 meV, ground occupation at most 100.00 %
At 300 K: kT 25.85 meV, ground occupation at most 0.71 %
Ground occupation, excited bound orbitals left out: one half at 45 K
success
```
